# Haydock recursion for a deep impurity: errors of continued-fraction terminators: a program that tests the result

```python
"""Haydock recursion for a substitutional impurity on the diamond lattice.

Result under test: N recursion levels fix the local Green function G(z) up to
a tail t_N(z); a terminator replaces t_N, and the error of G is the tail error
times a product that decays as exp(-2 N kappa(z)).
Model: sp3 orbitals, nearest-neighbour hopping, energies in hartree.
The impurity has T2 orbital energy EPS and its bonds are scaled by LAM.
a[n], b[n]: recursion coefficients (b[n] couples levels n-1 and n).
g: host Green function of a p orbital; G: that of the impurity orbital.
Reference: diagonalization in the Brillouin zone, independent of recursion.
"""
from itertools import combinations_with_replacement
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
E_S, E_P = -0.26, 0.0
SS, SP, PP_SIGMA, PP_PI = -0.07, 0.09, 0.16, -0.04
EPS, LAM = -0.20, 0.5
ETA = 0.015
LEVELS = 40          # recursion levels
CELLS = 40           # torus size; closed walks shorter than 2*CELLS are exact
FIT_PAIRS = 6

# ---------- Hamiltonian ----------
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
directions = directions / np.sqrt(3)
hop = np.zeros((4, 4, 4))
for m, d in enumerate(directions):
    hop[m, 0, 0] = SS
    hop[m, 0, 1:] = SP * d
    hop[m, 1:, 0] = -SP * d
    hop[m, 1:, 1:] = (PP_SIGMA - PP_PI) * np.outer(d, d) + PP_PI * np.eye(3)
onsite = np.array([E_S, E_P, E_P, E_P])


def bloch(theta):
    theta = np.atleast_2d(theta)
    phases = np.ones((len(theta), 4), complex)
    phases[:, 1:] = np.exp(1j * theta)
    block = np.einsum("km,mij->kij", phases, hop)
    h = np.zeros((len(theta), 8, 8), complex)
    h[:, :4, :4] = np.diag(onsite)
    h[:, 4:, 4:] = np.diag(onsite)
    h[:, :4, 4:] = block
    h[:, 4:, :4] = block.conj().transpose(0, 2, 1)
    return h


def host_spectrum(n):
    """Energies and p-orbital weights; permuted k points are merged."""
    idx = np.array(list(combinations_with_replacement(range(n), 3)))
    equal = (idx[:, 0] == idx[:, 1]).astype(int) + (idx[:, 1] == idx[:, 2])
    mult = np.array([6, 3, 1])[equal]
    theta = 2 * np.pi * idx / n
    energy, vec = np.linalg.eigh(bloch(theta))
    weight = (np.abs(vec[:, 1:4, :]) ** 2).sum(axis=1) / 3
    weight *= mult[:, None] / n**3
    return theta, energy, weight


theta, band_energy, band_weight = host_spectrum(64)
pole, wt = band_energy.ravel(), band_weight.ravel()
_, coarse_energy, coarse_weight = host_spectrum(48)
assert abs(wt.sum() - 1) < 1e-10


def host_g(z, e=pole, w=wt):
    return np.array([np.sum(w / (x - e)) for x in np.atleast_1d(z)])


def impurity_g(z, g):
    delta = z - E_P - 1 / g
    return 1 / (z - EPS - LAM**2 * delta)


# ---------- band edges ----------
edges = []
for band, sign in ((0, 1), (3, -1), (4, 1), (7, -1)):
    start = theta[np.argmin(sign * band_energy[:, band])]
    fit = minimize(
        lambda t: sign * np.linalg.eigvalsh(bloch(t))[0, band], start,
        method="Nelder-Mead", options={"xatol": 1e-7, "fatol": 1e-12})
    grid_best = np.min(sign * band_energy[:, band])
    edges.append(sign * min(fit.fun, grid_best))
edges = np.array(edges)
e1, e2, e3, e4 = edges
gap = e3 - e2
assert gap > 0

# ---------- recursion in real space ----------


def apply_h(psi, eps, lam):
    phi = psi.copy()
    phi[0, :, 0, 0, 0] *= lam
    out = np.zeros_like(psi)
    for m in range(4):
        on_b, on_a = phi[1], phi[0]
        if m:
            on_b = np.roll(on_b, 1, axis=m)
            on_a = np.roll(on_a, -1, axis=m)
        out[0] += np.tensordot(hop[m], on_b, axes=1)
        out[1] += np.tensordot(hop[m].T, on_a, axes=1)
    out[0, :, 0, 0, 0] *= lam
    out += onsite[None, :, None, None, None] * psi
    out[0, 1:, 0, 0, 0] += (eps - E_P) * psi[0, 1:, 0, 0, 0]
    return out


def recursion(eps, lam):
    a, b = np.zeros(LEVELS), np.zeros(LEVELS)
    psi = np.zeros((2, 4, CELLS, CELLS, CELLS))
    psi[0, 1, 0, 0, 0] = 1.0
    old = np.zeros_like(psi)
    for n in range(LEVELS):
        new = apply_h(psi, eps, lam)
        a[n] = np.vdot(psi, new)
        new -= a[n] * psi + b[n] * old
        if n + 1 < LEVELS:
            b[n + 1] = np.linalg.norm(new)
            old, psi = psi, new / b[n + 1]
    return a, b


a_host, b_host = recursion(E_P, 1.0)
a, b = recursion(EPS, LAM)

# Chebyshev moments: real-space recursion against the k-space spectrum
jacobi = np.diag(a_host) + np.diag(b_host[1:], 1) + np.diag(b_host[1:], -1)
ritz, ritz_vec = np.linalg.eigh(jacobi)


def angle(e):
    return np.arccos(np.clip((2 * e - e1 - e4) / (e4 - e1), -1, 1))


ang_r, ang_k = angle(ritz), angle(pole)
moment_error = max(
    abs(ritz_vec[0] ** 2 @ np.cos(p * ang_r) - wt @ np.cos(p * ang_k))
    for p in range(2 * LEVELS))
assert moment_error < 1e-8

# The impurity alters only the first level energy and the first coupling
change = max(abs(a[0] - EPS), abs(b[1] - LAM * b_host[1]),
             np.abs(a[1:] - a_host[1:]).max(),
             np.abs(b[2:] - b_host[2:]).max())
assert change < 1e-8

# ---------- exact triplet gap level ----------


def level_function(e):
    g = host_g(e)[0]
    return g * (e - EPS) - LAM**2 * (g * (e - E_P) - 1)


scan = np.linspace(e2 + 0.03 * gap, e3 - 0.03 * gap, 60)
values = np.array([level_function(e) for e in scan])
crossings = np.where(values[1:] * values[:-1] < 0)[0]
assert len(crossings) == 1
level = brentq(level_function, scan[crossings[0]], scan[crossings[0] + 1],
               xtol=1e-13)
vacancy = brentq(lambda e: host_g(e)[0], scan[0], scan[-1], xtol=1e-13)
g_level = host_g(level)[0]
g_slope = -np.sum(wt / (level - pole) ** 2)
level_weight = 1 / (1 - LAM**2 * (1 + g_slope / g_level**2))
radius = 0.8 * min(level - e2, e3 - level)


def circle(points):
    return radius * np.exp(2j * np.pi * (np.arange(points) + 0.5) / points)


step = circle(64)
contour_weight = np.mean(step * impurity_g(level + step,
                                           host_g(level + step))).real
assert abs(contour_weight - level_weight) < 1e-4

# ---------- terminators ----------


def constant_tail(a_inf, b_inf):
    def tail(z):
        u = z - a_inf
        return (u - np.sqrt(u - 2 * b_inf) * np.sqrt(u + 2 * b_inf)) / 2
    return tail


def symmetric_sums(edge):
    poly = np.poly(edge)
    s1, s2, s3 = -poly[1], poly[2], -poly[3]
    return poly, s1, s3, s2 / 2 - s1**2 / 8


def two_band_step(gamma, b2, s1, s3, c):
    gamma_next = s1 / 2 + (s1 * c - s3) / (4 * b2) - gamma
    a_n = s1 / 2 - gamma_next
    return gamma_next, a_n * gamma_next - c - b2, a_n


def fit_two_band(n_levels, edge):
    """Choose the free phase from the last coefficient pairs."""
    poly, s1, s3, c = symmetric_sums(edge)

    def trial(phase):
        gamma = (edge[1] + edge[2] + (edge[2] - edge[1]) * np.cos(phase)) / 2
        root = np.sqrt(np.maximum(np.polyval(poly, gamma), 0))
        b2 = (np.sign(np.sin(phase)) * root
              - (gamma**2 - s1 * gamma / 2 + c)) / 2
        misfit = 0
        for n in range(n_levels - FIT_PAIRS, n_levels):
            misfit = misfit + (np.sqrt(np.abs(b2)) - b[n]) ** 2
            gamma, b2, a_n = two_band_step(gamma, b2, s1, s3, c)
            misfit = misfit + (a_n - a[n]) ** 2
        return misfit, gamma, b2

    phase = np.linspace(0, 2 * np.pi, 4001)
    best = phase[np.argmin(trial(phase)[0])]
    phase = best + np.linspace(-0.004, 0.004, 2001)
    misfit, gamma, b2 = trial(phase)
    k = np.argmin(misfit)
    return gamma[k], b2[k], np.sqrt(misfit[k] / (2 * FIT_PAIRS))


def two_band_tail(n_levels, edge):
    gamma, b2, _ = fit_two_band(n_levels, edge)
    _, s1, _, c = symmetric_sums(edge)

    def tail(z):
        root = np.prod([np.sqrt(z - e) for e in edge], axis=0)
        return (z**2 - s1 * z / 2 + c + 2 * b2 - root) / (2 * (z - gamma))
    return tail


NAMES = ("cut", "last pair", "one band", "two band")


def make_tail(name, n):
    if name == "cut":
        return lambda z: 0 * z
    if name == "last pair":
        return constant_tail(a[n - 1], b[n - 1])
    if name == "one band":
        return constant_tail((e1 + e4) / 2, (e4 - e1) / 4)
    return two_band_tail(n, edges)


def fraction(z, n_levels, tail):
    t = tail(z)
    for n in range(n_levels - 1, 0, -1):
        t = b[n] ** 2 / (z - a[n] - t)
    return 1 / (z - a[0] - t)


# Two-band closed form against its own long explicit continued fraction
z_test = -0.20 + 0.10j
gamma, b2, fit_rms = fit_two_band(LEVELS, edges)
_, s1, s3, c = symmetric_sums(edges)
chain = []
for _ in range(80):
    gamma_next, b2_next, a_n = two_band_step(gamma, b2, s1, s3, c)
    chain.append((a_n, b2))
    gamma, b2 = gamma_next, b2_next
t_chain = 0
for a_n, b2_n in reversed(chain):
    t_chain = b2_n / (z_test - a_n - t_chain)
assert abs(t_chain - two_band_tail(LEVELS, edges)(z_test)) < 1e-7

# ---------- error formula and decay rate at one complex energy ----------
G_test = impurity_g(z_test, host_g(z_test)[0])
N_TAIL = 20
G_n, product_exact = G_test, 1
for n in range(N_TAIL):
    product_exact *= G_n
    t_exact = z_test - a[n] - 1 / G_n
    if n + 1 < N_TAIL:
        G_n = t_exact / b[n + 1] ** 2
tail_error = {}
for name in NAMES:
    tail = make_tail(name, N_TAIL)
    t, product = tail(z_test), product_exact
    tail_error[name] = abs(t_exact - t)
    predicted = t_exact - t
    for n in range(N_TAIL - 1, -1, -1):
        G_n = 1 / (z_test - a[n] - t)
        product *= G_n
        t = b[n] ** 2 * G_n
    predicted *= product * np.prod(b[1:N_TAIL] ** 2)
    direct = G_test - fraction(z_test, N_TAIL, tail)
    assert abs(predicted - direct) < 1e-5 * abs(direct) + 1e-11

phi = np.pi * (np.arange(400) + 0.5) / 400
x_gap = (e2 + e3 + gap * np.cos(phi)) / 2
density = 1 / np.sqrt((x_gap - e1) * (e4 - x_gap))
x0 = np.sum(x_gap * density) / np.sum(density)


def kappa_slope(y):
    x = z_test.real + 1j * y
    return (1j * (x - x0) / np.prod(np.sqrt(x - edges))).real


kappa = abs(quad(kappa_slope, 0, z_test.imag)[0])
orders = np.arange(10, LEVELS + 1)
rate = {}
for name in ("cut", "one band"):
    errors = [abs(fraction(z_test, n, make_tail(name, n)) - G_test)
              for n in orders]
    rate[name] = -np.polyfit(orders, np.log(errors), 1)[0]
# 5 percent allows for the oscillating prefactor over a finite range of N
assert abs(rate["cut"] / (2 * kappa) - 1) < 0.05

# ---------- errors of the broadened density and of the window around the level ----------
# The window can hold more than one pole. The contour gives their total weight
# and weighted mean energy, so a small error of the mean can be a cancellation
# between poles that each lie far from the gap level.
energy = np.arange(-0.90, 0.60, 0.003)
z_line = energy + 1j * ETA
rho = -impurity_g(z_line, host_g(z_line)).imag / np.pi
g_coarse = host_g(z_line, coarse_energy.ravel(), coarse_weight.ravel())
rho_coarse = -impurity_g(z_line, g_coarse).imag / np.pi


def density_error(other):
    return np.sum(np.abs(other - rho)) * (energy[1] - energy[0])


reference_error = density_error(rho_coarse)
assert reference_error < 0.01


def all_errors(n, tail):
    dos = -fraction(z_line, n, tail).imag / np.pi
    dz = circle(400)
    G = fraction(level + dz, n, tail)
    weight = np.mean(dz * G).real
    shift = np.mean(dz * dz * G).real / weight
    return density_error(dos), weight - level_weight, shift


table = {(n, name): all_errors(n, make_tail(name, n))
         for n in (10, 20, 30, 40) for name in NAMES}
wrong_edges = edges + np.array([0, -0.1, 0.1, 0]) * gap
wrong = all_errors(40, two_band_tail(40, wrong_edges))
assert table[40, "two band"][0] < table[40, "one band"][0]
assert table[40, "one band"][0] < table[40, "cut"][0]
for name in ("cut", "two band"):
    assert abs(table[40, name][1]) < 1e-2
    assert abs(table[40, name][2]) < 1e-3

# ---------- output ----------
print(f"E_s, E_p = {E_S}, {E_P} hartree")
print(f"ss, sp, pp_sigma, pp_pi = {SS}, {SP}, {PP_SIGMA}, {PP_PI} hartree")
print(f"impurity energy = {EPS} hartree, bond scale = {LAM}")
print(f"broadening eta = {ETA} hartree; torus cells per side = {CELLS}")
print("band edges e1..e4 =", " ".join(f"{e:.5f}" for e in edges), "hartree")
print(f"gap = {gap:.5f} hartree = {gap * HARTREE_EV:.3f} eV")
print(f"largest Chebyshev moment difference = {moment_error:.1e}")
print(f"host b1 = {b_host[1]:.6f}, impurity b1 = {b[1]:.6f} hartree")
print(f"largest deviation from two-coefficient rule = {change:.1e} hartree")
for n in (0, 1, 2, 3, 34, 35, 36, 37, 38, 39):
    print(f"n={n:2d}: a = {a[n]:.5f}, b = {b[n]:.5f} hartree")
print(f"vacancy T2 level = {vacancy:.6f} hartree")
print(f"impurity triplet gap level = {level:.6f} hartree")
print(f"level above valence edge = {level - e2:.6f} hartree"
      f" = {(level - e2) * HARTREE_EV:.3f} eV")
print(f"level weight: residue {level_weight:.6f}, contour {contour_weight:.6f}")
below = energy < e2
print(f"highest valence peak of density at {energy[below][rho[below].argmax()]:.3f}"
      f" hartree, height {rho[below].max():.3f} per hartree")
print(f"window radius around level = {radius:.5f} hartree")
print(f"two-band fit rms at N=40 = {fit_rms:.2e} hartree")
print(f"test energy z = {z_test.real:.2f} + {z_test.imag:.2f}i hartree")
print(f"2*kappa = {2 * kappa:.4f} per level")
print(f"fitted decay: cut {rate['cut']:.4f}, one band"
      f" {rate['one band']:.4f} per level")
print("tail error at z, N=20 (hartree):",
      ", ".join(f"{k} {v:.2e}" for k, v in tail_error.items()))
print(f"density difference of k grids 48 and 64 = {reference_error:.1e}")
print("N, terminator: density error, window weight error, window mean energy error (hartree)")
for (n, name), (d_err, w_err, e_err) in table.items():
    print(f"{n} {name}: {d_err:.2e}, {w_err:+.2e}, {e_err:+.2e}")
print(f"40 two band, gap edges 10% of gap too wide each: {wrong[0]:.2e},"
      f" {wrong[1]:+.2e}, {wrong[2]:+.2e}")
print("tests ok")
```

It prints:

```
E_s, E_p = -0.26, 0.0 hartree
ss, sp, pp_sigma, pp_pi = -0.07, 0.09, 0.16, -0.04 hartree
impurity energy = -0.2 hartree, bond scale = 0.5
broadening eta = 0.015 hartree; torus cells per side = 40
band edges e1..e4 = -0.54000 -0.10667 0.01928 0.28086 hartree
gap = 0.12595 hartree = 3.427 eV
largest Chebyshev moment difference = 8.7e-15
host b1 = 0.221811, impurity b1 = 0.110905 hartree
largest deviation from two-coefficient rule = 5.1e-16 hartree
n= 0: a = -0.20000, b = 0.00000 hartree
n= 1: a = -0.05707, b = 0.11091 hartree
n= 2: a = -0.10922, b = 0.13736 hartree
n= 3: a = -0.10997, b = 0.25313 hartree
n=34: a = -0.17561, b = 0.17786 hartree
n=35: a = -0.06657, b = 0.22036 hartree
n=36: a = -0.19627, b = 0.19572 hartree
n=37: a = -0.07394, b = 0.19705 hartree
n=38: a = -0.16690, b = 0.22105 hartree
n=39: a = -0.11806, b = 0.17773 hartree
vacancy T2 level = -0.058254 hartree
impurity triplet gap level = -0.017775 hartree
level above valence edge = 0.088892 hartree = 2.419 eV
level weight: residue 0.168095, contour 0.168095
highest valence peak of density at -0.255 hartree, height 8.635 per hartree
window radius around level = 0.02965 hartree
two-band fit rms at N=40 = 2.32e-03 hartree
test energy z = -0.20 + 0.10i hartree
2*kappa = 0.5228 per level
fitted decay: cut 0.5249, one band 0.5227 per level
tail error at z, N=20 (hartree): cut 1.48e-01, last pair 7.78e-02, one band 5.42e-02, two band 9.60e-04
density difference of k grids 48 and 64 = 1.2e-07
N, terminator: density error, window weight error, window mean energy error (hartree)
10 cut: 3.12e-01, +2.16e-02, +3.36e-04
10 last pair: 8.32e-02, -3.91e-03, +1.33e-03
10 one band: 6.06e-02, -2.47e-03, +1.09e-03
10 two band: 4.03e-02, -9.63e-05, -1.77e-05
20 cut: 9.33e-02, -4.38e-05, -6.21e-05
20 last pair: 2.05e-02, +6.60e-04, +1.69e-04
20 one band: 1.68e-02, +6.07e-04, +1.49e-04
20 two band: 6.24e-03, +2.38e-06, -8.40e-07
30 cut: 4.04e-02, +5.02e-05, +5.51e-06
30 last pair: 8.42e-03, +1.03e-04, +1.59e-05
30 one band: 8.40e-03, +9.41e-05, +1.45e-05
30 two band: 1.89e-03, -1.04e-06, -1.39e-07
40 cut: 1.95e-02, +1.02e-05, +1.65e-06
40 last pair: 4.97e-03, +1.52e-05, +2.07e-06
40 one band: 4.31e-03, +1.39e-05, +1.89e-06
40 two band: 8.32e-04, +1.70e-07, +1.45e-08
40 two band, gap edges 10% of gap too wide each: 9.85e-04, +7.62e-07, +4.86e-08
tests ok
```
